# Why a Discrete Bond Chain Traps a Crack Around the Griffith Load: test program

```python
"""
Lattice trapping of a crack in a chain of snapping bonds.

Energy = sum K/2 (w[n+1]-w[n])^2 + g/2 (D-w[n])^2 + b/2 min(w[n]^2, wf^2)
  w[n] opening of bond n, D grip opening, wf snapping opening,
  K neighbour coupling, g grip spring, b bond stiffness.
Site 0 is the last broken bond, site 1 the first intact bond.
Result under test: without thermal jumps, a crack at rest stays at rest
  for D_minus < D < D_plus,
  D_plus = DG sqrt(lam/mu), D_minus = DG sqrt(mu/lam),
  DG = wf sqrt((g+b)/g) is the Griffith load,
  lam + 1/lam = 2 + g/K, mu + 1/mu = 2 + (g+b)/K, both below 1.
Units inside: nm and N/m, so energies are in 1e-18 J.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

EV = 1e-18 / const.e                     # (N/m) nm^2 to eV


def decay_factor(ratio):
    """Root below 1 of x + 1/x = 2 + ratio."""
    return np.exp(-2 * np.arcsinh(np.sqrt(ratio) / 2))


def chain_openings(K, g, b, load, tip, size):
    """Force balance of a finite chain, bonds with index <= tip broken."""
    diagonal = np.full(size, 2 * K + g)
    diagonal[[0, -1]] -= K
    diagonal[tip + 1:] += b
    bands = np.zeros((3, size))
    bands[0, 1:] = -K
    bands[1] = diagonal
    bands[2, :-1] = -K
    return solve_banded((1, 1), bands, np.full(size, g * load))


# ---- example inputs: stiffnesses roughly those of monolayer graphene ----
# The snapping law is not: its peak force per length, b wf / spacing, is
# 108 N/m, while the strength of graphene is about 42 N/m.
spacing, half_height = 0.25, 5.0         # nm
stretch_stiff, shear_stiff = 340.0, 150.0  # N/m
b, wf = 450.0, 0.06                      # N/m, nm
temperature, attempt = 300.0, 1e13       # K, 1/s
third_order = -700.0                     # N/m, stress = Y e + third_order e^2

K = shear_stiff * half_height / (6 * spacing)
g = stretch_stiff * spacing / (2 * half_height)

# springs against the strain energy of a linear profile in both halves
shear_energy = 2 * quad(lambda y: 0.5 * shear_stiff * spacing
                        * ((1 - y / half_height) / (2 * spacing))**2,
                        0, half_height)[0]
stretch_energy = 2 * quad(lambda y: 0.5 * stretch_stiff * spacing
                          * (1 / (2 * half_height))**2, 0, half_height)[0]
assert abs(shear_energy / (K / 2) - 1) < 1e-10
assert abs(stretch_energy / (g / 2) - 1) < 1e-10

lam, mu = decay_factor(g / K), decay_factor((g + b) / K)
DG = wf * np.sqrt((g + b) / g)
D_plus, D_minus = DG * np.sqrt(lam / mu), DG * np.sqrt(mu / lam)

# ---- tip openings: linear solve against closed form, varied parameters ----
rng = np.random.default_rng(4)
cases = [(K, g, b)] + [tuple(rng.uniform([1, 0.1, 0.1], [3, 2, 5]))
                       for _ in range(8)]
for K_t, g_t, b_t in cases:
    x, y = decay_factor(g_t / K_t), decay_factor((g_t + b_t) / K_t)
    w = chain_openings(K_t, g_t, b_t, 1.0, 400, 800)
    assert abs(w[400] - (1 - x) / (1 - y)) < 1e-9
    assert abs(w[401] - y * (1 - x) / (x * (1 - y))) < 1e-9
    assert np.all(np.diff(w) < 1e-12)    # opening never rises ahead

# ---- stationary, running and healing cracks from the bond rule itself ----
N, TIP = 400, 200


def tip_travel(load, rounds=10):
    """Relax, break bonds above wf, heal those below, repeat."""
    tip = TIP
    for _ in range(rounds):
        w = chain_openings(K, g, b, load, tip, N)
        tip = int(np.sum(w > wf)) - 1
    return tip - TIP


assert tip_travel(DG) == 0
assert tip_travel(0.999 * D_plus) == 0 and tip_travel(1.001 * D_minus) == 0
assert tip_travel(1.001 * D_plus) >= 10
assert tip_travel(0.999 * D_minus) <= -10


# ---- energy per step and barriers, from the energy definition ----
def energy(w, load):
    return (K / 2 * np.sum(np.diff(w)**2) + g / 2 * np.sum((load - w)**2)
            + b / 2 * np.sum(np.minimum(w**2, wf**2)))


laplacian = 2 * np.eye(N) - np.eye(N, k=1) - np.eye(N, k=-1)
laplacian[0, 0] = laplacian[-1, -1] = 1
intact = (np.arange(N) > TIP).astype(float)
compliance = np.linalg.inv(K * laplacian + np.diag(g + b * intact))


def numerical_barrier(load, site):
    """Least energy with one opening held at wf, above the rest state."""
    w = chain_openings(K, g, b, load, TIP, N)
    held = w + (wf - w[site]) * compliance[:, site] / compliance[site, site]
    return energy(held, load) - energy(w, load)


def forward_barrier(load):
    return K / 2 * (1 / mu - lam) * wf**2 * (1 - load / D_plus)**2


def healing_barrier(load):
    return K / 2 * (1 / lam - mu) * wf**2 * (load / D_minus - 1)**2


for load in (0.8 * DG, DG, 1.2 * DG):
    w = chain_openings(K, g, b, load, TIP, N)
    w_next = chain_openings(K, g, b, load, TIP + 1, N)
    step = energy(w_next, load) - energy(w, load)
    scale = b / 2 * wf**2
    assert abs(step - b / 2 * (wf**2 - w[TIP] * w[TIP + 1])) < 1e-6 * scale
    assert abs(step - scale * (1 - (load / DG)**2)) < 1e-6 * scale
    assert abs(numerical_barrier(load, TIP + 1)
               - forward_barrier(load)) < 1e-6 * scale
    assert abs(numerical_barrier(load, TIP)
               - healing_barrier(load)) < 1e-6 * scale
assert abs(forward_barrier(DG) / healing_barrier(DG) - 1) < 1e-10

# at the Griffith load every other bond is a higher exit
w_rest = chain_openings(K, g, b, DG, TIP, N)
exits = (wf - w_rest)**2 / (2 * np.diag(compliance))
others = np.delete(exits, [TIP, TIP + 1])
assert others.min() > 1.01 * exits[TIP + 1]

# ---- finer spacing at fixed continuum stiffness: trapping fades ----
fine_widths = {}
for s in (1, 4, 16):
    w = chain_openings(K * s, g / s, b / s, 1.0, 2500, 5000)
    fine_widths[s] = np.log(w[2500] / w[2501])
slope = np.sqrt((g + b) / K) - np.sqrt(g / K)
assert abs(16 * fine_widths[16] / slope - 1) < 1e-3
assert fine_widths[1] > fine_widths[4] > fine_widths[16] > 0


# ---- neglected effect: bonds that soften gradually ----
# The interval does not narrow steadily as r grows: its width is about
# 0.005 DG at r = 2.2, near lam/mu, but 0.07 DG at r = 2.5.
def softening_interval(r):
    """Loads with a stable crack; force peaks at wp, ends at wc = r wp.
    The fracture energy b wp wc / 2 equals that of the snapping bond."""
    wp, wc = wf / np.sqrt(r), wf * np.sqrt(r)
    fall = b / (r - 1)
    found = []
    for soft_count in range(9):
        tangent = np.full(N, b)
        tangent[:TIP + 1] = 0
        soft = np.arange(TIP + 1, TIP + 1 + soft_count)
        tangent[soft] = -fall
        matrix = K * laplacian + np.diag(g + tangent)
        if np.linalg.eigvalsh(matrix)[0] <= 0:
            continue
        source = np.zeros(N)
        source[soft] = -fall * wc
        p = np.linalg.solve(matrix, np.full(N, g))   # w = p load + q
        q = np.linalg.solve(matrix, source)
        assert p.min() > 0
        first_elastic = TIP + 1 + soft_count
        low = np.max((wc - q[:TIP + 1]) / p[:TIP + 1])
        high = np.min((wp - q[first_elastic:]) / p[first_elastic:])
        if soft_count:
            low = max(low, np.max((wp - q[soft]) / p[soft]))
            high = min(high, np.min((wc - q[soft]) / p[soft]))
        if low < high:
            found.append((low, high))
    return min(f[0] for f in found), max(f[1] for f in found)


soft2, soft4 = softening_interval(2.0), softening_interval(4.0)
for low, high in (soft2, soft4):
    assert low < DG < high
assert D_plus - D_minus > soft2[1] - soft2[0] > soft4[1] - soft4[0]

# ---- neglected effect: elastic field resolved row by row (scalar sheet) ----
# The limits are not converged at 20 rows per half: in the limit of thin rows
# they are about 0.44 and 2.25 DG.
rows, cols, sheet_tip = int(round(half_height / spacing)), 400, 200
along = 2 * np.ones(cols)
along[[0, -1]] = 1
L_along = diags([-np.ones(cols - 1), along, -np.ones(cols - 1)], [-1, 0, 1])
across = 2 * np.ones(rows)
across[0] = 1
L_across = diags([-np.ones(rows - 1), across, -np.ones(rows - 1)], [-1, 0, 1])
crack_bonds = np.zeros(rows * cols)
crack_bonds[sheet_tip + 1:cols] = 2 * b  # half sheet, opening = 2 v
sheet = (kron(identity(rows), shear_stiff * L_along)
         + kron(stretch_stiff * L_across, identity(cols))
         + diags(crack_bonds)).tocsc()
pull = np.zeros(rows * cols)
pull[-cols:] = stretch_stiff * DG / 2
sheet_open = 2 * spsolve(sheet, pull)[:cols]
s0, s1 = sheet_open[sheet_tip], sheet_open[sheet_tip + 1]
assert abs(s0 * s1 / wf**2 - 1) < 1e-6   # geometric mean at Griffith load
assert s1 < wf < s0
sheet_ratio = s0 / s1

# ---- neglected effect: thermal jumps ----
kT = const.k * temperature / const.e     # eV
barrier_G = forward_barrier(DG) * EV
wait_G = np.exp(barrier_G / kT) / attempt
one_second = kT * np.log(attempt * 1.0)  # eV, barrier for a 1 s wait
e1 = one_second / EV
D_up_1s = D_plus * (1 - np.sqrt(2 * e1 / (K * (1 / mu - lam))) / wf)
D_low_1s = D_minus * (1 + np.sqrt(2 * e1 / (K * (1 / lam - mu))) / wf)
assert abs(numerical_barrier(D_up_1s, TIP + 1) * EV - one_second) < 1e-5
assert abs(numerical_barrier(D_low_1s, TIP) * EV - one_second) < 1e-5
assert D_minus < D_low_1s < DG < D_up_1s < D_plus

# ---- printed numbers ----
bond_energy = b / 2 * wf**2 * EV
GG = bond_energy / spacing


def strain(load):
    return 100 * load / (2 * half_height)


far_strain = (D_plus - g * D_plus / (g + b)) / (2 * half_height)
print(f"bond spacing a = {spacing:.2f} nm")
print(f"strip half-height h = {half_height:.1f} nm")
print(f"stretching stiffness Y = {stretch_stiff:.0f} N/m")
print(f"shear stiffness S = {shear_stiff:.0f} N/m")
print(f"bond stiffness b = {b:.0f} N/m")
print(f"snapping opening wf = {wf:.3f} nm")
print(f"neighbour coupling K = {K:.1f} N/m")
print(f"grip spring g = {g:.2f} N/m")
print(f"lambda (broken side) = {lam:.4f}")
print(f"mu (intact side) = {mu:.4f}")
print(f"lambda/mu = {lam / mu:.4f}")
print(f"bond energy = {bond_energy:.3f} eV")
print(f"Griffith grip opening = {DG:.4f} nm")
print(f"lower trapping limit = {D_minus:.4f} nm")
print(f"upper trapping limit = {D_plus:.4f} nm")
print(f"lower limit / Griffith opening = {D_minus / DG:.4f}")
print(f"upper limit / Griffith opening = {D_plus / DG:.4f}")
print(f"grip strain, lower limit = {strain(D_minus):.2f} %")
print(f"grip strain, Griffith = {strain(DG):.2f} %")
print(f"grip strain, upper limit = {strain(D_plus):.2f} %")
print(f"release rate, lower limit = {GG * mu / lam:.2f} eV/nm")
print(f"release rate, Griffith = {GG:.2f} eV/nm")
print(f"release rate, upper limit = {GG * lam / mu:.2f} eV/nm")
print(f"last broken bond w0 at Griffith = {w_rest[TIP]:.4f} nm")
print(f"first intact bond w1 at Griffith = {w_rest[TIP + 1]:.4f} nm")
print(f"sqrt(w0 w1) = {np.sqrt(w_rest[TIP] * w_rest[TIP + 1]):.4f} nm")
print(f"barrier at Griffith, each way = {barrier_G:.3f} eV")
print(f"lower bound on other exits at Griffith = {others.min() * EV:.3f} eV")
print(f"forward barrier at 1.2 Griffith = "
      f"{forward_barrier(1.2 * DG) * EV:.3f} eV")
print(f"healing barrier at 1.2 Griffith = "
      f"{healing_barrier(1.2 * DG) * EV:.3f} eV")
for s, width in fine_widths.items():
    print(f"ln(D+/D-) at spacing a/{s} = {width:.4f}")
print(f"temperature = {temperature:.0f} K")
print(f"attempt rate = {attempt:.1e} 1/s")
print(f"thermal energy kT = {kT:.4f} eV")
print(f"vibrational quantum = {const.h * attempt / const.e:.4f} eV")
print(f"mean wait for forward jump at Griffith = {wait_G:.2e} s")
print(f"barrier for a 1 s wait = {one_second:.3f} eV")
print(f"1 s window, lower load / Griffith = {D_low_1s / DG:.4f}")
print(f"1 s window, upper load / Griffith = {D_up_1s / DG:.4f}")
for r, (low, high) in ((2, soft2), (4, soft4)):
    print(f"softening wc/wp={r}: load / Griffith from "
          f"{low / DG:.4f} to {high / DG:.4f}")
print(f"resolved sheet: rows per half = {rows}")
print(f"resolved sheet: w0 = {s0:.4f} nm, w1 = {s1:.4f} nm at Griffith")
print(f"resolved sheet: load / Griffith from "
      f"{sheet_ratio**-0.5:.4f} to {sheet_ratio**0.5:.4f}")
print(f"third-order stiffness = {third_order:.0f} N/m")
print(f"stress reduction at upper limit = "
      f"{100 * abs(third_order) * far_strain / stretch_stiff:.1f} %")
print("all assertions hold")
```

Output:

```
bond spacing a = 0.25 nm
strip half-height h = 5.0 nm
stretching stiffness Y = 340 N/m
shear stiffness S = 150 N/m
bond stiffness b = 450 N/m
snapping opening wf = 0.060 nm
neighbour coupling K = 500.0 N/m
grip spring g = 8.50 N/m
lambda (broken side) = 0.8778
mu (intact side) = 0.3968
lambda/mu = 2.2123
bond energy = 5.056 eV
Griffith grip opening = 0.4407 nm
lower trapping limit = 0.2963 nm
upper trapping limit = 0.6554 nm
lower limit / Griffith opening = 0.6723
upper limit / Griffith opening = 1.4874
grip strain, lower limit = 2.96 %
grip strain, Griffith = 4.41 %
grip strain, upper limit = 6.55 %
release rate, lower limit = 9.14 eV/nm
release rate, Griffith = 20.22 eV/nm
release rate, upper limit = 44.74 eV/nm
last broken bond w0 at Griffith = 0.0892 nm
first intact bond w1 at Griffith = 0.0403 nm
sqrt(w0 w1) = 0.0600 nm
barrier at Griffith, each way = 0.991 eV
lower bound on other exits at Griffith = 4.243 eV
forward barrier at 1.2 Griffith = 0.344 eV
healing barrier at 1.2 Griffith = 2.569 eV
ln(D+/D-) at spacing a/1 = 0.7940
ln(D+/D-) at spacing a/4 = 0.2062
ln(D+/D-) at spacing a/16 = 0.0517
temperature = 300 K
attempt rate = 1.0e+13 1/s
thermal energy kT = 0.0259 eV
vibrational quantum = 0.0414 eV
mean wait for forward jump at Griffith = 4.38e+03 s
barrier for a 1 s wait = 0.774 eV
1 s window, lower load / Griffith = 0.9619
1 s window, upper load / Griffith = 1.0566
softening wc/wp=2: load / Griffith from 0.9508 to 1.0517
softening wc/wp=4: load / Griffith from 0.9828 to 1.0175
resolved sheet: rows per half = 20
resolved sheet: w0 = 0.1180 nm, w1 = 0.0305 nm at Griffith
resolved sheet: load / Griffith from 0.5085 to 1.9665
third-order stiffness = -700 N/m
stress reduction at upper limit = 13.2 %
all assertions hold
```
